# Why Unequal Same-Sign Surfaces Can Attract at Fixed Potential: verification in Python

```python
"""Double-layer pressure between two plates held at unequal same-sign potentials.

Result under test: in the linearised Poisson-Boltzmann equation the pressure
is zero at gap h = lambda*ln(r), attractive below it and repulsive above it.
Symbols: lambda = 1/kappa Debye length, r = psi1/psi2 > 1 potential ratio,
u = h/lambda reduced gap. Reduced potentials are in units of psi2, charges in
eps*kappa*psi2, pressures in eps*kappa^2*psi2^2, energies per area in
eps*kappa*psi2^2. Positive pressure means repulsion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar


# ---------- derived closed forms ----------
def pressure(u, r):
    return (2*r*np.cosh(u) - 1 - r*r) / (2*np.sinh(u)**2)


def charges(u, r):
    return np.array([r/np.tanh(u) - 1/np.sinh(u),
                     1/np.tanh(u) - r/np.sinh(u)])


def pressure_fixed_charge(u, s1, s2):
    return (s1*s1 + s2*s2 + 2*s1*s2*np.cosh(u)) / (2*np.sinh(u)**2)


def plate_energy(u, r):
    return 0.5*((1 + r*r)*(1 - 1/np.tanh(u)) + 2*r/np.sinh(u))


def sphere_energy(u, r):
    # in units of 2*pi*R*eps*psi2^2
    q = np.exp(-u)
    return r*np.log((1 + q)/(1 - q)) + 0.5*(1 + r*r)*np.log(1 - q*q)


# ---------- independent discretised gap problem ----------
def response(u, n=1000):
    """Matrix giving surface charges from surface potentials, by differences."""
    d = u/n
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = -1/d
    bands[1, :] = 2/d + d
    bands[2, :-1] = -1/d
    rhs = np.zeros(n - 1)
    rhs[0] = 1/d
    inner = solve_banded((1, 1), bands, rhs)
    own = (1 - inner[0])/d + d/2
    cross = -inner[-1]/d
    return np.array([[own, cross], [cross, own]])


def stress_numeric(u, r):
    s = response(u) @ np.array([r, 1.0])
    return 0.5*(1 - s[1]**2)


def energy_fixed_potential(u, r):
    p = np.array([r, 1.0])
    return -0.5*p @ response(u) @ p


def energy_fixed_charge(u, s):
    return 0.5*s @ np.linalg.solve(response(u), s)


def minus_slope(energy, u, step=1e-3):
    return -(energy(u + step) - energy(u - step))/(2*step)


for r in (1.2, 2.5, 6.0):
    for u in (0.3, 1.0, 2.5):
        s = response(u) @ np.array([r, 1.0])
        assert np.allclose(s, charges(u, r), rtol=1e-5, atol=1e-5)
        target = pressure(u, r)
        tol = 2e-4*(1 + abs(target))
        by_potential = minus_slope(lambda x: energy_fixed_potential(x, r), u)
        by_charge = minus_slope(lambda x: energy_fixed_charge(x, s), u)
        assert abs(stress_numeric(u, r) - target) < tol
        assert abs(by_potential - target) < tol
        assert abs(by_charge - target) < tol
        frozen = np.array([r, 1.0])
        repulsion = minus_slope(lambda x: energy_fixed_charge(x, frozen), u)
        expected = pressure_fixed_charge(u, r, 1.0)
        assert repulsion > 0 and abs(repulsion/expected - 1) < 5e-4
    root = brentq(lambda x: stress_numeric(x, r), 0.05, 4.0)
    assert abs(root - np.log(r)) < 1e-4
    assert stress_numeric(0.8*root, r) < 0 < stress_numeric(1.2*root, r)
    neutral = brentq(lambda x: (response(x) @ [r, 1.0])[1], 0.05, 5.0)
    assert abs(neutral - np.arccosh(r)) < 1e-4
    top = minimize_scalar(lambda x: -stress_numeric(x, r),
                          bounds=(0.05, 5.0), method="bounded",
                          options={"xatol": 1e-6})
    assert abs(top.x - neutral) < 2e-3 and abs(-top.fun - 0.5) < 1e-5
    # energies from integrated pressure; 40 Debye lengths stand for infinity
    for u in (0.4, np.log(r), 2.0):
        w = quad(pressure, u, u + 40, args=(r,), limit=200)[0]
        v = quad(plate_energy, u, u + 40, args=(r,), limit=200)[0]
        assert abs(w - plate_energy(u, r)) < 1e-6
        assert abs(v - sphere_energy(u, r)) < 1e-6
    w_star = quad(pressure, np.log(r), np.log(r) + 40, args=(r,), limit=200)[0]
    assert abs(w_star - 1) < 1e-6
    u_force = brentq(lambda x: quad(pressure, x, x + 40, args=(r,),
                                    limit=200)[0], 0.3*np.log(r)**2/2, 4.0)
    assert abs(u_force - np.log((r + 1/r)/2)) < 1e-6


# ---------- surfaces with finite charge capacitance ----------
def stress_regulated(u, r, c1, c2):
    """c1, c2: capacitances in eps*kappa; isolated potentials are r and 1."""
    caps = np.array([c1, c2])
    p = np.linalg.solve(response(u) + np.diag(caps),
                        (1 + caps)*np.array([r, 1.0]))
    s = response(u) @ p
    return 0.5*(p[1]**2 - s[1]**2)


for c1, c2 in ((3.0, 7.0), (20.0, 7.0), (5.0, 15.0)):
    root = brentq(lambda x: stress_regulated(x, 2.5, c1, c2), 0.05, 4.0)
    assert abs(root - np.log(2.5*(c2 - 1)/(c2 + 1))) < 1e-4
c_limit = (2.5 + 1)/(2.5 - 1)
assert all(stress_regulated(x, 2.5, 7.0, 0.9*c_limit) > 0
           for x in np.linspace(0.02, 4, 60))
assert stress_regulated(0.02, 2.5, 7.0, 1.1*c_limit) < 0


# ---------- full Poisson-Boltzmann problem ----------
def pressure_nonlinear(u, y1, y2):
    """Pressure in units of 2*n*k*T; y = e*psi/(k*T)."""
    x = np.linspace(0, u, 60)
    guess = np.vstack([y1 + (y2 - y1)*x/u, np.full_like(x, (y2 - y1)/u)])
    sol = solve_bvp(lambda t, y: np.vstack([y[1], np.sinh(y[0])]),
                    lambda a, b: np.array([a[0] - y1, b[0] - y2]),
                    x, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return np.cosh(sol.y[0, -1]) - 1 - sol.y[1, -1]**2/2


# ---------- worked example: chosen inputs ----------
e, k_B = const.e, const.k
T, eps_r = 298.15, 78.4
psi1, psi2 = -0.050, -0.020          # V
salt = 1.0                           # mol/m^3, equal to mM
R = 50e-9                            # m
hamaker = 1e-20                      # J, rough
capacitance = 0.5                    # F/m^2, assumed
pad_pressure = 20e3                  # Pa, rough
T_warm, eps_warm = 318.15, 71.5


def debye(temp, permittivity, conc):
    return np.sqrt(permittivity*const.epsilon_0*k_B*temp
                   / (2*const.N_A*conc*e*e))


eps = eps_r*const.epsilon_0
lam = debye(T, eps_r, salt)
r = psi1/psi2
h_star, h_neutral = lam*np.log(r), lam*np.arccosh(r)
h_sphere = lam*np.log((r + 1/r)/2)
P0 = eps*psi2**2/lam**2
W0 = eps*psi2**2/lam
S0 = eps*psi2/lam
kT = k_B*T
V0 = 2*np.pi*R*eps*psi2**2


def P(h):
    return P0*pressure(h/lam, r)


y1, y2 = abs(psi1)*e/kT, abs(psi2)*e/kT
u_nl = brentq(lambda x: pressure_nonlinear(x, y1, y2), 0.5, 1.5, xtol=1e-7)
assert abs(u_nl - np.log(np.tanh(y1/4)/np.tanh(y2/4))) < 1e-4
P_nl_unit = 2*const.N_A*salt*kT
P_nl5 = P_nl_unit*pressure_nonlinear(5e-9/lam, y1, y2)

c = capacitance*lam/eps
c_min = (r + 1)/(r - 1)*eps/lam
u_reg = brentq(lambda x: stress_regulated(x, r, c, c), 0.05, 4.0)


def P_vdw(h):
    return -hamaker/(6*np.pi*h**3)


h_total = brentq(lambda h: P(h) + P_vdw(h), h_star, h_neutral)


def V_total(h):
    return V0*sphere_energy(h/lam, r) - hamaker*R/(6*h)


best = minimize_scalar(lambda x: -V_total(x*1e-9)/kT, bounds=(1.0, 20.0),
                       method="bounded")


def ring_force(h):
    """Plate pressure summed over the sphere's facing rings.

    This is not the curvature correction: solving the linear equation for a
    sphere facing a plate can shift the force and reversal gap the other way.
    """
    value = quad(lambda t: pressure(h/lam + t, r)*(1 - t*lam/R),
                 0, R/lam, limit=200)[0]
    return 2*np.pi*R*W0*value


h_ring = brentq(ring_force, 1e-9, h_star)
F_peak = 2*np.pi*R*W0

print(f"potentials psi1, psi2: {psi1*1e3:.0f}, {psi2*1e3:.0f} mV")
print(f"salt: {salt:.1f} mM; T: {T:.2f} K; relative permittivity: {eps_r}")
print(f"potential ratio r: {r:.3f}; ln r: {np.log(r):.4f}")
print(f"Debye length: {lam*1e9:.3f} nm")
print(f"plate reversal gap h*: {h_star*1e9:.3f} nm")
print(f"gap where weaker plate is neutral: {h_neutral*1e9:.3f} nm")
print(f"peak repulsion (osmotic push at plate 2): {P0/2e3:.3f} kPa")
print(f"diffuse-layer capacitance eps*kappa: {eps/lam:.4f} F/m^2")
print(f"isolated charges 1, 2: {S0*r*1e3:.3f}, {S0*1e3:.3f} mC/m^2")
for name, h in (("20 nm", 20e-9), ("neutral gap", h_neutral),
                ("12 nm", 12e-9), ("h*", h_star), ("5 nm", 5e-9)):
    s = S0*charges(h/lam, r)*1e3
    pull = (s[1]*1e-3)**2/(2*eps)/1e3
    print(f"at {name}: charges 1, 2 = {s[0]:.3f}, {s[1]:.3f} mC/m^2")
    print(f"   Maxwell pull at plate 2 = {pull:.3f} kPa;"
          f" net pressure = {P(h)/1e3:.3f} kPa")
P_frozen = P0*pressure_fixed_charge(5e-9/lam, r, 1.0)
print(f"pressure at 5 nm, isolated charges frozen: {P_frozen/1e3:.3f} kPa")
print(f"plate energy maximum at h*: {W0*1e6:.3f} uJ/m^2")
print(f"sphere radius: {R*1e9:.0f} nm; R/Debye length: {R/lam:.2f}")
print(f"sphere force reversal gap: {h_sphere*1e9:.3f} nm")
print(f"peak sphere repulsion, at h*: {F_peak*1e12:.3f} pN")
print(f"sphere barrier: {V0*sphere_energy(h_sphere/lam, r)/kT:.2f} kT")
print("-- sizes of neglected effects --")
print(f"reduced potentials e|psi|/kT: {y1:.3f}, {y2:.3f}")
print(f"h*, full Poisson-Boltzmann: {u_nl*lam*1e9:.3f} nm")
print(f"pressure at 5 nm, full Poisson-Boltzmann: {P_nl5/1e3:.3f} kPa")
print(f"assumed regulation capacitance: {capacitance:.2f} F/m^2")
print(f"h* with that capacitance: {u_reg*lam*1e9:.3f} nm")
print(f"least capacitance for attraction, flat plates, linear: {c_min:.4f} F/m^2")
print(f"Hamaker constant (rough): {hamaker:.1e} J")
print(f"van der Waals plate pressure at h*: {P_vdw(h_star)/1e3:.3f} kPa")
print(f"plate reversal with van der Waals: {h_total*1e9:.3f} nm")
print(f"sphere barrier with van der Waals: {-best.fun:.2f} kT"
      f" at {best.x:.3f} nm")
print(f"ring-summed sphere force at h* (not a curvature correction): {ring_force(h_star)*1e12:.3f} pN")
print(f"ring-summed sphere reversal gap (not a curvature correction): {h_ring*1e9:.3f} nm")
lam_warm = debye(T_warm, eps_warm, salt)
print(f"h* at {T_warm:.2f} K, permittivity {eps_warm}:"
      f" {lam_warm*np.log(r)*1e9:.3f} nm")
print(f"h* at 10 mM: {debye(T, eps_r, 10.0)*np.log(r)*1e9:.3f} nm")
s_near = S0*charges(1e-9/lam, r)[1]
s_star = S0*charges(h_star/lam, r)[1]
print(f"plate 2 charge needed at h*: {s_star/e*1e-18:.4f} e/nm^2")
print(f"plate 2 charge needed at 1 nm: {s_near/e*1e-18:.4f} e/nm^2")
print(f"pad pressure (rough): {pad_pressure/1e3:.0f} kPa")
print(f"pad load on one sphere cross-section:"
      f" {pad_pressure*np.pi*R*R*1e12:.1f} pN")
print("all assertions hold")
```

It prints:

```
potentials psi1, psi2: -50, -20 mV
salt: 1.0 mM; T: 298.15 K; relative permittivity: 78.4
potential ratio r: 2.500; ln r: 0.9163
Debye length: 9.614 nm
plate reversal gap h*: 8.809 nm
gap where weaker plate is neutral: 15.063 nm
peak repulsion (osmotic push at plate 2): 1.502 kPa
diffuse-layer capacitance eps*kappa: 0.0722 F/m^2
isolated charges 1, 2: -3.610, -1.444 mC/m^2
at 20 nm: charges 1, 2 = -3.358, -0.574 mC/m^2
   Maxwell pull at plate 2 = 0.237 kPa; net pressure = 1.265 kPa
at neutral gap: charges 1, 2 = -3.309, 0.000 mC/m^2
   Maxwell pull at plate 2 = 0.000 kPa; net pressure = 1.502 kPa
at 12 nm: charges 1, 2 = -3.355, 0.555 mC/m^2
   Maxwell pull at plate 2 = 0.222 kPa; net pressure = 1.280 kPa
at h*: charges 1, 2 = -3.610, 1.444 mC/m^2
   Maxwell pull at plate 2 = 1.502 kPa; net pressure = 0.000 kPa
at 5 nm: charges 1, 2 = -4.901, 3.616 mC/m^2
   Maxwell pull at plate 2 = 9.417 kPa; net pressure = -7.914 kPa
pressure at 5 nm, isolated charges frozen: 65.725 kPa
plate energy maximum at h*: 28.882 uJ/m^2
sphere radius: 50 nm; R/Debye length: 5.20
sphere force reversal gap: 3.572 nm
peak sphere repulsion, at h*: 9.074 pN
sphere barrier: 40.19 kT
-- sizes of neglected effects --
reduced potentials e|psi|/kT: 1.946, 0.778
h*, full Poisson-Boltzmann: 8.210 nm
pressure at 5 nm, full Poisson-Boltzmann: -7.102 kPa
assumed regulation capacitance: 0.50 F/m^2
h* with that capacitance: 6.013 nm
least capacitance for attraction, flat plates, linear: 0.1685 F/m^2
Hamaker constant (rough): 1.0e-20 J
van der Waals plate pressure at h*: -0.776 kPa
plate reversal with van der Waals: 9.745 nm
sphere barrier with van der Waals: 35.16 kT at 4.465 nm
ring-summed sphere force at h* (not a curvature correction): 6.500 pN
ring-summed sphere reversal gap (not a curvature correction): 4.218 nm
h* at 318.15 K, permittivity 71.5: 8.690 nm
h* at 10 mM: 2.786 nm
plate 2 charge needed at h*: 0.0090 e/nm^2
plate 2 charge needed at 1 nm: 0.1293 e/nm^2
pad pressure (rough): 20 kPa
pad load on one sphere cross-section: 157.1 pN
all assertions hold
```
